# Quadratic Inverse Permittivity at a Marginal Displacive Quantum Critical Point: a numerical check

```python
"""
Result under test: at a three-dimensional displacive quantum critical point with
soft-mode dispersion omega = c q, to first order in the quartic coefficient b,
    1/eps = eps0 * (n+2) * b * (kT)^2 / (12 * m * hbar * c^3).
Energy density: m/2 (dP/dt)^2 + A0/2 P^2 + m c^2/2 (grad P)^2 + b/4 (P^2)^2 - E.P
n: number of polarization components; m: inertia of P; c: soft-mode velocity;
A: renormalized inverse susceptibility (E = A P), zero at T = 0;
plasma energy: hbar/sqrt(eps0 m); G: dimensionless coupling
    G = (n+2) b hbar / (2 pi^2 m^2 c^3);
y = gap/kT; L = cutoff energy/kT.  Long-range dipolar forces are left out.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0e

n = 3


# ---------- static response of small anharmonic systems, by diagonalization
def static_response(H, X, T):
    E, V = np.linalg.eigh(H)
    p = np.exp(-(E - E[0]) / T)
    p /= p.sum()
    x = V.T @ X @ V
    dE = E[None, :] - E[:, None]
    dp = p[:, None] - p[None, :]
    same = np.abs(dE) < 1e-7
    ratio = np.where(same, (p[:, None] + p[None, :]) / (2 * T),
                     dp / np.where(same, 1.0, dE))
    return float(np.sum(x**2 * ratio))


def position_powers(N):
    M = N + 6
    off = np.sqrt(np.arange(1, M) / 2.0)
    X = np.diag(off, 1) + np.diag(off, -1)
    X2 = X @ X
    return X[:N, :N], X2[:N, :N], (X2 @ X2)[:N, :N]


def variance(w, T):
    return 1 / (2 * w * np.tanh(w / (2 * T)))


N = 10
x, x2, x4 = position_powers(N)
h0, one = np.diag(np.arange(N) + 0.5), np.eye(N)


def kron3(a, b_, c_):
    return np.kron(np.kron(a, b_), c_)


H3 = kron3(h0, one, one) + kron3(one, h0, one) + kron3(one, one, h0)
R4 = (kron3(x4, one, one) + kron3(one, x4, one) + kron3(one, one, x4)
      + 2 * (kron3(x2, x2, one) + kron3(x2, one, x2) + kron3(one, x2, x2)))
X3 = kron3(x, one, one)
step, T_osc = 2e-3, 0.4
inv = [1 / static_response(H3 + s * step / 4 * R4, X3, T_osc) for s in (1, -1)]
slope3 = (inv[0] - inv[1]) / (2 * step)
factor3 = slope3 / variance(1.0, T_osc)
assert abs(factor3 / (n + 2) - 1) < 1e-3

# two coupled sites, one component: the shift must average over wave vectors
N = 20
x, x2, x4 = position_powers(N)
h0, one = np.diag(np.arange(N) + 0.5), np.eye(N)
kappa, T_pair = 0.75, 0.6
H2 = (np.kron(h0, one) + np.kron(one, h0)
      + kappa / 2 * (np.kron(x2, one) + np.kron(one, x2) - 2 * np.kron(x, x)))
Q2 = np.kron(x4, one) + np.kron(one, x4)
X2s = np.kron(x, one) + np.kron(one, x)
inv = [2 / static_response(H2 + s * step / 4 * Q2, X2s, T_pair) for s in (1, -1)]
slope2 = (inv[0] - inv[1]) / (2 * step)
mean_var = (variance(1.0, T_pair) + variance(np.sqrt(1 + 2 * kappa), T_pair)) / 2
assert abs(slope2 / (3 * mean_var) - 1) < 2e-3


# ---------- thermal variance on a simple cubic lattice, by a heat-kernel integral
# units hbar = c = lattice constant = m = 1; omega^2 = 2 sum_i (1 - cos q_i)
def lattice_thermal(T):
    k = np.arange(1, 8)

    def integrand(w):
        s = np.exp(w)
        z = s * T * T
        if z < 0.1:
            th = 2 * np.sum(np.exp(-k**2 / (4 * z))) / np.sqrt(4 * np.pi * s)
        else:
            th = T * (1 + 2 * np.sum(np.exp(-4 * np.pi**2 * k**2 * z)))
            th -= 1 / np.sqrt(4 * np.pi * s)
        return s * i0e(2 * s)**3 * th
    mid = np.log(0.1 / T**2)
    edges = [np.log(0.0008 / T**2), mid, mid + 5, mid + 15, mid + 36]
    return sum(quad(integrand, a, b_, limit=200)[0]
               for a, b_ in zip(edges[:-1], edges[1:]))


lat_ratio = {t: lattice_thermal(t) / (t**2 / 12) for t in (0.1, 0.05)}
assert abs(lat_ratio[0.05] - 1) < 3e-3
assert abs(lat_ratio[0.05] - 1) < 0.5 * abs(lat_ratio[0.1] - 1)


# ---------- self-consistent gap
def bose_integral(y):
    def f(k):
        e = np.hypot(k, y)
        return k * k / (e * np.expm1(e))
    edges = [0, y, 1 + y, 10 + y, 60 + y]
    return sum(quad(f, a, b_)[0] for a, b_ in zip(edges[:-1], edges[1:]))


def zero_point_change(y, L):
    return 0.5 * (L * np.hypot(L, y) - y * y * np.arcsinh(L / y)) - L * L / 2


direct = quad(lambda k: k * k / np.hypot(k, 0.7) - k, 0, 30, points=[1, 5])[0]
assert abs(direct / zero_point_change(0.7, 30) - 1) < 1e-6


def solve_gap(G, L):
    return brentq(lambda y: y * y - G * (bose_integral(y)
                  + zero_point_change(y, L) / 2), 1e-6, 20)


G_weak = 1e-4
y_lead = np.pi * np.sqrt(G_weak / 6)
weak_ratio = solve_gap(G_weak, 100.0)**2 / y_lead**2
weak_pred = 1 - 3 * y_lead / np.pi
assert abs(weak_ratio - weak_pred) < 1e-3   # neglected terms: order G and G log L

# ---------- logarithm in the quartic coefficient from the zero-point energy
mp.mp.dps = 30


def quartic_from_zero_point(gap):
    gap = mp.mpf(gap)
    h = gap**2 / 100                        # step in P^2, with b = 1

    def second_difference(k):
        w2 = k * k + gap**2
        total = mp.mpf(0)
        for weight, stiff in ((1, 3), (n - 1, 1)):
            total += weight * (mp.sqrt(w2 + stiff * h) + mp.sqrt(w2 - stiff * h)
                               - 2 * mp.sqrt(w2))
        return k * k / (4 * mp.pi**2) * total
    return mp.quad(second_difference,
                   [0, gap, 5 * gap, 30 * gap, 1 + 30 * gap, 10]) / (2 * h * h)


log_num = float(quartic_from_zero_point('0.01') - quartic_from_zero_point('0.1'))
log_pred = -(n + 8) / (32 * np.pi**2) * np.log(10)
assert abs(log_num / log_pred - 1) < 2e-3

# ---------- worked example: rough values in the regime of SrTiO3
hbar, kB, e0, meV = sc.hbar, sc.k, sc.epsilon_0, 1e-3 * sc.e
c, b, a_lat = 7.0e3, 7.0e9, 0.39e-9
plasma = 190 * meV
eps_pure, eps_back = 2.0e4, 5.0
m = hbar**2 / (e0 * plasma**2)
G = (n + 2) * b * hbar / (2 * np.pi**2 * m**2 * c**3)
coef = e0 * (n + 2) * b * kB**2 / (12 * m * hbar * c**3)
cutoff = hbar * c * (6 * np.pi**2)**(1 / 3) / a_lat

T0 = 10.0
q_th = kB * T0 / (hbar * c)
var_SI = quad(lambda u: (u * q_th)**2 / (2 * np.pi**2) * hbar
              / (m * c * u * q_th) / np.expm1(u) * q_th, 1e-12, 60)[0]
assert abs(e0 * (n + 2) * b * var_SI / (coef * T0**2) - 1) < 1e-6
assert abs((kB * T0 / plasma)**2 * G * np.pi**2 / 6 / (coef * T0**2) - 1) < 1e-9

gap0 = plasma * np.sqrt(coef) * T0
temps = [5.0, 10.0, 20.0]
ys = [solve_gap(G, cutoff / (kB * t)) for t in temps]
inv_sc = [(y * kB * t / plasma)**2 for y, t in zip(ys, temps)]
exponent = np.log(inv_sc[2] / inv_sc[0]) / np.log(temps[2] / temps[0])
assert 2.0 < exponent < 2.1
running = (n + 8) / (n + 2) * G / 4

# stiff longitudinal modes: only the transverse projector fluctuates
proj = quad(lambda u: (1 - u * u) / 2, -1, 1)[0]
dipolar_factor = (n * proj + 2 * proj) / (n + 2)

to_lat = kB * a_lat / (hbar * c)
use = {t: lattice_thermal(to_lat * t) / ((to_lat * t)**2 / 12)
       for t in (10, 100, 300)}
exp300 = (np.log(lattice_thermal(to_lat * 315) / lattice_thermal(to_lat * 285))
          / np.log(315 / 285))

A10 = coef * T0**2 / e0


def polarization(E):
    return brentq(lambda P: A10 * P + b * P**3 - E, 0, 5, xtol=1e-15, rtol=1e-13)


def eps_at_field(E):
    return 1 / (e0 * (A10 + 3 * b * polarization(E)**2))


P_half = np.sqrt(A10 / (3 * b))
E_half = A10 * P_half + b * P_half**3
dE = 1e-3 * E_half
eps_fd = (polarization(E_half + dE) - polarization(E_half - dE)) / (2 * dE * e0)
assert abs(eps_fd * 2 * coef * T0**2 - 1) < 1e-4
E_gate = 1e8
film = 5e-9

print("TESTS")
print(f"shift factor, 3-component oscillator: {factor3:.4f} (n+2 = {n+2})")
print(f"two-site shift, diagonalized: {slope2:.4f}")
print(f"two-site shift, mode average: {3*mean_var:.4f}")
for t, r in lat_ratio.items():
    print(f"lattice/continuum variance at kT a/(hbar c)={t}: {r:.5f}")
print(f"weak coupling G={G_weak}: gap^2/leading, solved: {weak_ratio:.5f}")
print(f"weak coupling: 1 - 3y/pi: {weak_pred:.5f}")
print(f"quartic logarithm, zero-point energy: {log_num:.5f}")
print(f"quartic logarithm, formula: {log_pred:.5f}")
print("EXAMPLE INPUTS (rough, SrTiO3 regime)")
print(f"soft-mode velocity: {c/1e3:.1f} km/s")
print(f"plasma energy hbar/sqrt(eps0 m): {plasma/meV:.0f} meV")
print(f"b: {b:.1e} V m^5/C^3")
print(f"b: {b*1e-6/1e5:.3f} kV/cm per (uC/cm2)^3")
print(f"lattice constant: {a_lat*1e9:.2f} nm")
print(f"cutoff energy: {cutoff/meV:.1f} meV")
print("LEADING LAW")
print(f"inertia m: {m:.4e} J s^2 m/C^2")
print(f"coupling G: {G:.4f}")
print(f"coefficient of T^2 in 1/eps: {coef:.4e} K^-2")
print(f"kT at 10 K: {kB*T0/meV:.4f} meV")
print(f"thermal variance of P1 at 10 K: {var_SI*1e4:.3e} (uC/cm2)^2")
print(f"1/eps at 10 K: {coef*T0**2:.4e}")
print(f"gap at 10 K: {gap0/meV:.4f} meV; gap/kT: {gap0/(kB*T0):.4f}")
print(f"thermal length hbar c/kT at 10 K: {1e9/q_th:.2f} nm")
print("SELF-CONSISTENT ESTIMATE")
for t, y, v in zip(temps, ys, inv_sc):
    print(f"{t:.0f} K: eps leading {1/(coef*t*t):.3e}, self-cons. {1/v:.3e}")
    print(f"   gap/kT {y:.4f}, 1/eps ratio to leading {v/(coef*t*t):.4f}")
print(f"effective exponent, 5 to 20 K: {exponent:.4f}")
print("OTHER NEGLECTED EFFECTS")
print(f"running d ln b/d ln(scale) at the cutoff: {running:.4f}")
print(f"factor from stiff longitudinal modes: {dipolar_factor:.4f}")
print(f"rough eps of pure crystal at T=0: {eps_pure:.0f}")
print(f"T where leading 1/eps equals its inverse: {1/np.sqrt(coef*eps_pure):.1f} K")
print(f"background eps {eps_back:.0f}: share at 10 K {eps_back*coef*T0**2:.1e}")
for t, r in use.items():
    print(f"lattice/continuum thermal variance at {t} K: {r:.4f}")
print(f"exponent of lattice thermal variance at 300 K: {exp300:.3f}")
print(f"field halving eps at 10 K (leading law): {E_half/1e5:.4f} kV/cm")
print(f"polarization at that field: {P_half*100:.3f} uC/cm2")
print(f"at {E_gate/1e8:.0f} MV/cm, 10 K: P = {polarization(E_gate)*100:.1f} uC/cm2")
print(f"at {E_gate/1e8:.0f} MV/cm, 10 K: eps = {eps_at_field(E_gate):.1f}")
print(f"{film*1e9:.0f} nm film: pi hbar c/(k d) = {np.pi*hbar*c/(kB*film):.1f} K")
print("finished without a failed check")
```

Printed output:

```
TESTS
shift factor, 3-component oscillator: 5.0004 (n+2 = 5)
two-site shift, diagonalized: 1.6469
two-site shift, mode average: 1.6469
lattice/continuum variance at kT a/(hbar c)=0.1: 1.00507
lattice/continuum variance at kT a/(hbar c)=0.05: 1.00124
weak coupling G=0.0001: gap^2/leading, solved: 0.98777
weak coupling: 1 - 3y/pi: 0.98775
quartic logarithm, zero-point energy: -0.08019
quartic logarithm, formula: -0.08020
EXAMPLE INPUTS (rough, SrTiO3 regime)
soft-mode velocity: 7.0 km/s
plasma energy hbar/sqrt(eps0 m): 190 meV
b: 7.0e+09 V m^5/C^3
b: 0.070 kV/cm per (uC/cm2)^3
lattice constant: 0.39 nm
cutoff energy: 46.0 meV
LEADING LAW
inertia m: 1.3554e-18 J s^2 m/C^2
coupling G: 0.2967
coefficient of T^2 in 1/eps: 1.0041e-07 K^-2
kT at 10 K: 0.8617 meV
thermal variance of P1 at 10 K: 3.240e-01 (uC/cm2)^2
1/eps at 10 K: 1.0041e-05
gap at 10 K: 0.6020 meV; gap/kT: 0.6986
thermal length hbar c/kT at 10 K: 5.35 nm
SELF-CONSISTENT ESTIMATE
5 K: eps leading 3.984e+05, self-cons. 8.601e+05
   gap/kT 0.4755, 1/eps ratio to leading 0.4632
10 K: eps leading 9.960e+04, self-cons. 2.084e+05
   gap/kT 0.4830, 1/eps ratio to leading 0.4779
20 K: eps leading 2.490e+04, self-cons. 5.043e+04
   gap/kT 0.4909, 1/eps ratio to leading 0.4937
effective exponent, 5 to 20 K: 2.0461
OTHER NEGLECTED EFFECTS
running d ln b/d ln(scale) at the cutoff: 0.1632
factor from stiff longitudinal modes: 0.6667
rough eps of pure crystal at T=0: 20000
T where leading 1/eps equals its inverse: 22.3 K
background eps 5: share at 10 K 5.0e-05
lattice/continuum thermal variance at 10 K: 1.0027
lattice/continuum thermal variance at 100 K: 1.2273
lattice/continuum thermal variance at 300 K: 0.9089
exponent of lattice thermal variance at 300 K: 1.427
field halving eps at 10 K (leading law): 0.1111 kV/cm
polarization at that field: 0.735 uC/cm2
at 1 MV/cm, 10 K: P = 24.2 uC/cm2
at 1 MV/cm, 10 K: eps = 91.4
5 nm film: pi hbar c/(k d) = 33.6 K
finished without a failed check
```
